# Differential structure function of a stepped baseplate

## Statement

Heat flows along $x$ from a heated face at $x=0$ to a far face held at the reference temperature. The side walls are adiabatic, and the temperature is uniform over each cross-section of area $A(x)$. The conductivity $k$, density $\rho$ and specific heat $c$ may depend on $x$ but not on temperature. Resistance and capacitance are accumulated from the heated face:

$$R(x)=\int_0^x\frac{dx'}{kA},\qquad C(x)=\int_0^x\rho cA\,dx'.$$

The differential structure function is the slope of $C$ plotted against $R$:

$$\boxed{S(R)\equiv\frac{dC}{dR}=k\,\rho c\,A^2}$$

A uniform layer $i$ therefore appears as a plateau of height $S_i=k\rho cA_i^2$ and width $R_i$, and the area under the plateau is the layer's capacitance $C_i$. Where the heat-flow area widens from $A_1$ to $A_2$ within one material, the plateau rises by the factor $(A_2/A_1)^2$.

The smallest model with such a rise has two cells, one for each area. Each cell consists of a capacitance $C_i$ followed by a resistance $R_i$, and its ratio $C_i/R_i$ equals $k\rho cA_i^2$ for any cell thickness. Both ratios can be recovered in closed form from the temperature response of the heated node.

## Model and numbers

The model is a metal baseplate with assumed values $k=$ 400 W/(m K), $\rho=$ 9000 kg/m³ and $c=$ 400 J/(kg K). Its upper section has area $A_1=$ 1 cm² and thickness $L_1=$ 1 mm. Its lower section has area $A_2=$ 4 cm² and thickness $L_2=$ 2 mm. The premise of uniform temperature over each cross-section also holds at the step, so the step adds no resistance of its own.

The elements of the cells are

$$R_i=\frac{L_i}{kA_i},\qquad C_i=\rho cA_iL_i .$$

| Section | $R_i$ (K/W) | $C_i$ (J/K) | $C_i/R_i$ (W² s/K²) |
|---|---|---|---|
| upper, $A_1$ | 0.0250 | 0.360 | 14.4 |
| lower, $A_2$ | 0.0125 | 2.88 | 230 |

The second plateau is higher than the first by the factor 16, which is $(A_2/A_1)^2$. These values belong to the model, since they rest on the assumed material parameters.

## Proof of the general statement

The definitions give $dR/dx=1/(kA)$ and $dC/dx=\rho cA$. Since $dR/dx>0$, position can be expressed through $R$, and the chain rule gives

$$\frac{dC}{dR}=\frac{dC/dx}{dR/dx}=\rho cA\cdot kA=k\rho cA^2 .$$

At an abrupt step of area the formula holds for the slope on either side.

The same change of variable shows how $S$ enters the thermal response. Let $\theta$ be the temperature rise above the reference. Energy conservation with Fourier's law reads

$$\rho cA\,\frac{\partial\theta}{\partial t}=\frac{\partial}{\partial x}\!\left(kA\frac{\partial\theta}{\partial x}\right).$$

Because $kA\,\partial/\partial x=\partial/\partial R$, this becomes

$$S(R)\,\frac{\partial\theta}{\partial t}=\frac{\partial^2\theta}{\partial R^2},$$

and the heat flow is $-\partial\theta/\partial R$. The parameters $k$, $\rho c$ and $A$ enter this equation through the product $S$. A plateau height therefore yields an area once $k\rho c$ is known, and the ratio of two plateaus in one material yields the ratio of areas without that knowledge.

## Solution of the two-cell model

Node 1 carries $C_1$ and receives the power $P(t)$. Node 2 carries $C_2$. Resistance $R_1$ joins the nodes, and $R_2$ joins node 2 to the reference:

$$C_1\dot\theta_1=P-\frac{\theta_1-\theta_2}{R_1},\qquad
C_2\dot\theta_2=\frac{\theta_1-\theta_2}{R_1}-\frac{\theta_2}{R_2}.$$

With zero initial rise, a Laplace transform with variable $p$ and elimination of $\theta_2$ give the impedance

$$Z(p)=\frac{\hat\theta_1}{\hat P}=\frac{R_\Sigma+pR_1R_2C_2}{1+p\,(R_\Sigma C_1+R_2C_2)+p^2R_1R_2C_1C_2},\qquad R_\Sigma=R_1+R_2 .$$

Write the denominator as $(1+p\tau_+)(1+p\tau_-)$. With $b=R_\Sigma C_1+R_2C_2$ the time constants are

$$\tau_\pm=\tfrac12\left(b\pm\sqrt{b^2-4R_1C_1R_2C_2}\right).$$

The radicand equals $(R_1C_1-R_2C_2)^2+(R_2C_1)^2+2R_2C_1(R_1C_1+R_2C_2)$. It is positive, so the time constants are real and distinct. Partial fractions give $Z=r_+/(1+p\tau_+)+r_-/(1+p\tau_-)$ with

$$r_+=\frac{R_\Sigma\tau_+-R_1R_2C_2}{\tau_+-\tau_-},\qquad
r_-=\frac{R_1R_2C_2-R_\Sigma\tau_-}{\tau_+-\tau_-}.$$

For a constant power $P$ switched on at $t=0$, the rise per unit power is

$$z(t)=\frac{\theta_1(t)}{P}=r_+\left(1-e^{-t/\tau_+}\right)+r_-\left(1-e^{-t/\tau_-}\right).$$

For the model baseplate

- $\tau_+=$ 41.7 ms with $r_+=$ 0.0196 K/W,
- $\tau_-=$ 7.76 ms with $r_-=$ 0.0179 K/W.

At $P=$ 100 W, node 1 has risen by 1.72 K after 10 ms, and its final rise is 3.75 K.

## From the response back to the plateaus

Suppose that $r_\pm$ and $\tau_\pm$ are known from the response of a two-cell ladder. Comparing the two forms of $Z(p)$ gives four relations:

$$r_++r_-=R_\Sigma,\qquad r_+\tau_-+r_-\tau_+=R_1R_2C_2,$$
$$\tau_++\tau_-=R_\Sigma C_1+R_2C_2,\qquad \tau_+\tau_-=R_1R_2C_1C_2 .$$

Dividing the fourth relation by the second gives the first capacitance:

$$C_1=\frac{\tau_+\tau_-}{r_+\tau_-+r_-\tau_+}=\left(\frac{r_+}{\tau_+}+\frac{r_-}{\tau_-}\right)^{-1}.$$

The third relation then gives $q\equiv R_2C_2=\tau_++\tau_--R_\Sigma C_1$. The remaining elements follow in order:

$$R_1=\frac{r_+\tau_-+r_-\tau_+}{q},\qquad R_2=R_\Sigma-R_1,\qquad C_2=\frac{q}{R_2}.$$

Applied to the time constants and amplitudes above, these formulas return $C_1/R_1=$ 14.4 W² s/K² and $C_2/R_2=$ 230 W² s/K², the two plateau heights. The corresponding ratio of areas is $A_2/A_1=\sqrt{S_2/S_1}=$ 4.

The pairing of elements matters. Each capacitance belongs with the resistance of its own section. The mixed ratio is

$$\frac{C_2}{R_1}=k\rho c\,A_1A_2\,\frac{L_2}{L_1},$$

which depends on the thicknesses, whereas the plateau heights $k\rho cA_i^2$ do not.

## Comparison with the continuous baseplate

**Structure function.** Accumulating whole cells gives the points $(0,0)$, $(R_1,C_1)$ and $(R_1+R_2,\,C_1+C_2)$. The continuous baseplate has the same values of $R$ and $C$ at its section boundaries. Between them its curve $C(R)$ is straight, because $S$ is constant in each section. The lines joining the model's points therefore coincide with the continuous curve, and their slopes satisfy the general statement without a discretisation error. Dividing section $i$ into $n$ equal cells changes the elements to $R_i/n$ and $C_i/n$, which leaves their ratio unchanged.

**Temperature response.** The response does depend on the number of cells. A measure of this is the mean settling time

$$T=\int_0^\infty\left[1-\frac{z(t)}{R_\Sigma}\right]dt .$$

Let $\psi$ be the steady rise per unit power, which equals the resistance from the given point to the reference. Then

$$T=\frac1{R_\Sigma}\int\psi^2\,dC,$$

where the integral becomes a sum over nodes for a ladder.

*Proof for the continuous baseplate.* Let $u$ be the steady rise minus the transient rise, per unit power. It obeys $S\,\partial_tu=\partial_R^2u$, starts from $u=\psi=R_\Sigma-R$, has $\partial_Ru=0$ at the heated face and vanishes at the far face. Two integrations by parts give

$$\frac{d}{dt}\int\psi u\,dC=\int_0^{R_\Sigma}\psi\,\partial_R^2u\,dR=-u(0,t).$$

At the area step $u$ and $\partial_Ru$ are continuous, so no extra boundary term arises. Furthermore,

$$\frac12\frac{d}{dt}\int u^2\,dC=-\int_0^{R_\Sigma}(\partial_Ru)^2dR\le-\frac{1}{R_\Sigma C_\Sigma}\int u^2\,dC,\qquad C_\Sigma=C_1+C_2 .$$

The inequality follows from $u^2\le R_\Sigma\int(\partial_Ru)^2dR$, which is the Cauchy–Schwarz inequality for a function that vanishes at the far face. Hence $\int\psi u\,dC$ tends to zero, and integration over time gives $\int_0^\infty u(0,t)\,dt=\int\psi^2dC$.

*Proof for a ladder.* The node equations are $\mathbf C\dot{\mathbf u}=-\mathbf G\mathbf u$, with $\mathbf C$ the diagonal matrix of capacitances. The conductance matrix $\mathbf G$ is symmetric and positive definite, and $\mathbf G\boldsymbol\psi=(1,0,\dots)^{\mathsf T}$. Hence $\frac{d}{dt}\boldsymbol\psi^{\mathsf T}\mathbf C\mathbf u=-u_1$. Since $\mathbf u$ decays to zero from $\boldsymbol\psi$, integration gives $\int_0^\infty u_1dt=\boldsymbol\psi^{\mathsf T}\mathbf C\boldsymbol\psi$. $\square$

For the two-cell model and for the continuous baseplate this yields

$$T_1=\frac{C_1R_\Sigma^2+C_2R_2^2}{R_\Sigma},\qquad
T_\infty=\frac{C_1\left(R_2^2+R_1R_2+\tfrac13R_1^2\right)+\tfrac13C_2R_2^2}{R_\Sigma}.$$

With $n$ cells in each section, summing $\psi^2$ over the nodes gives

$$T_n-T_\infty=\frac1{R_\Sigma}\left[\frac{C_1R_1R_2}{n}+\frac{3n+1}{6n^2}\left(C_1R_1^2+C_2R_2^2\right)\right].$$

The difference is positive and vanishes as $1/n$ for large $n$.

| Description | Mean settling time (ms) |
|---|---|
| one cell per section | 25.5 |
| 10 cells per section | 11.7 |
| continuous baseplate | 10.5 |

The two-cell model thus reproduces the plateau heights and the total resistance of the continuous baseplate, while its mean settling time is longer. The closed-form inversion applies to the response of the two-cell ladder. For the continuous baseplate, the plateau law follows from $dC/dR=k\rho cA^2$ at each point of the heat path.